# Inelastic cotunnelling through copper islands in a ruptured filament

A ruptured copper filament in Al₂O₃ is modelled here as one or more metal islands separated by oxide gaps. Each gap is a tunnel junction, and each island is small enough that adding or removing one electron costs a charging energy. Charge can still cross when this energy is not available: one electron enters an island while another leaves it, and the charged island appears as a virtual state. The island is left with an electron–hole pair, so the process is called inelastic cotunnelling.

For $N$ junctions in series the current at $T=0$ follows $I\propto V^{2N-1}$, and the linear conductance follows $T^{2N-2}$. For $N=2$,

$$
I=\frac{\hbar}{12\pi e^2R_1R_2}\left(\frac1{E_1}+\frac1{E_2}\right)^2\left[(eV)^2+(2\pi k_BT)^2\right]V .
$$

This law is built below from a model with four states, followed by a count of evenly spaced levels.

## 1. Conventions and premises

- $e>0$, and a bias $V>0$ lets an electron gain the energy $eV$ on its way from source to drain.
- $E_1$ is the cost of the state in which an electron has entered the island through junction 1. $E_2$ is the cost of the state in which an electron has left through junction 2.
- $eV$ and $k_BT$ are small compared with $E_1$ and $E_2$, so both costs are treated as constants. Real population of the charged states is left out.
- Tunnelling is weak and is treated to lowest order. The tunnel amplitudes $t_1,t_2$ are real and do not depend on the levels involved.
- Spin is left out. The arriving and the departing electron use different island levels; elastic passage through a single level is left out.

## 2. The smallest model: four states

Take four orbitals: a filled one in the source, an empty one and a filled one on the island, and an empty one in the drain. Two transfers are possible. Transfer 1 moves the source electron to the empty island orbital, with amplitude $t_1$. Transfer 2 moves the island electron to the drain, with amplitude $t_2$. This gives four states:

- $|i\rangle$: no transfer has happened;
- $|A\rangle$: transfer 1 has happened, at cost $E_1$;
- $|B\rangle$: transfer 2 has happened, at cost $E_2$;
- $|f\rangle$: both have happened.

The two transfer operators act on different orbitals and each contains two fermion operators. They therefore commute, and both orders reach $|f\rangle$ with the same sign. When the bias pays for the excitations left behind, $|i\rangle$ and $|f\rangle$ have equal energy, which is set to zero. In the order $i,A,B,f$,

$$
H=\begin{pmatrix}0&t_1&t_2&0\\ t_1&E_1&0&t_2\\ t_2&0&E_2&t_1\\ 0&t_2&t_1&0\end{pmatrix}.
$$

Eliminating $A$ and $B$ at zero energy gives the effective coupling between $i$ and $f$:

$$
M=-t_1t_2\left(\frac1{E_1}+\frac1{E_2}\right).
$$

The two orders add as amplitudes. This is why the bracket is squared in the current.

### Closed solution for equal costs

Let $E_1=E_2=E$. The combinations $(|i\rangle\pm|f\rangle)/\sqrt2$ couple to $(|A\rangle\pm|B\rangle)/\sqrt2$ with strengths $t_1+t_2$ and $\pm(t_1-t_2)$ up to the choice of sign of the basis states. The matrix splits into two blocks of size two, and the lower level of each block is

$$
\lambda_\pm=\frac E2-\sqrt{\frac{E^2}{4}+(t_1\pm t_2)^2}.
$$

The splitting of the two low levels is

$$
\lambda_--\lambda_+=\sqrt{\frac{E^2}{4}+(t_1+t_2)^2}-\sqrt{\frac{E^2}{4}+(t_1-t_2)^2}\;\longrightarrow\;\frac{4t_1t_2}{E}=2|M|,
$$

where the arrow means the leading term for small $t_1,t_2$. For $t_1=t_2=t$ the ratio of the full splitting to $2|M|$ is $\left[\sqrt{1+16\tau^2}-1\right]/(8\tau^2)$, with $\tau=t/E$:

| $t/E$ | full splitting divided by $2\lvert M\rvert$ |
|---|---|
| 1/5 | 0.877 |
| 1/10 | 0.963 |
| 1/20 | 0.990 |

The ratio tends to 1 as $t/E$ tends to zero, which is the weak-tunnelling premise.

## 3. From one final state to the power law

The four-state model fixes the amplitude. The exponent comes from the number of final states. Let source, island and drain each have levels at distances $(j+\tfrac12)\delta$ above and below their Fermi levels, with $j=0,1,2,\dots$. Set $T=0$ and choose $eV=m\delta$ with integer $m$.

**One junction.** A transfer leaves a hole on one side and an electron on the other. Their energies must add up to $m\delta$, so the two integers $j$ add up to $m-1$. There are $m$ such pairs.

**Two junctions.** Transfer 1 takes $k\delta$ of the energy and transfer 2 takes the rest. The number of final states is

$$
g_2(m)=\sum_{k=1}^{m-1}k(m-k)=\frac{m(m^2-1)}{3!}.
$$

For $m=2$ this gives $g_2=$ 1: the four-state model is the whole problem. For $m=3$ and $m=4$ there are 4 and 10 final states.

**$N$ junctions.** Now $2N$ excitation energies share $m\delta$, so their integers add up to $m-N$. Counting the ways to distribute this sum gives

$$
g_N(m)=\binom{m+N-1}{2N-1}=\frac{m}{(2N-1)!}\prod_{k=1}^{N-1}(m^2-k^2).
$$

An empty product equals 1, so $N=1$ returns $g_1=m$.

### Turning the count into a current

The final energies form lines with spacing $\delta$. The model spreads each line over one spacing, so the density of final states is $g/\delta$ and the golden rule reads

$$
\Gamma=\frac{2\pi}{\hbar}|M|^2\frac{g}{\delta}.
$$

A single junction has $|M|^2=t^2$ and $g=m=eV/\delta$. Its current $e\Gamma$ is proportional to $V$, which defines its resistance:

$$
\frac1R=\frac{2\pi e^2}{\hbar}\frac{t^2}{\delta^2}
\qquad\Longrightarrow\qquad
t^2=\frac{\hbar}{2\pi e^2R}\,\delta^2 .
$$

Insert this for both junctions, together with $M$ and $g_2$:

$$
I_{\text{levels}}=\frac{\hbar}{12\pi e^2R_1R_2}\left(\frac1{E_1}+\frac1{E_2}\right)^2\left[(eV)^2-\delta^2\right]V .
$$

This is the closed result of the level model at $eV=m\delta$. As $\delta\to0$ at fixed $V$ it becomes the general law at $T=0$, with the same prefactor. The finite spacing multiplies the current by $1-1/m^2$.

## 4. Temperature

Now let the levels be continuous and measure energies in units of $k_BT$. A junction that receives the energy $u$ has the weight

$$
p(u)=\int_{-\infty}^{\infty}f(\varepsilon)\,[1-f(\varepsilon+u)]\,d\varepsilon=\frac{u}{1-e^{-u}},
$$

where $f(\varepsilon)=1/(e^{\varepsilon}+1)$. With $x=eV/k_BT$, two junctions share the energy $x$:

$$
F_2(x)=\int_{-\infty}^{\infty}p(u)\,p(x-u)\,du .
$$

Since $p(-u)=e^{-u}p(u)$, the reverse process has $F_2(-x)=e^{-x}F_2(x)$. The net current therefore contains $(1-e^{-x})F_2(x)$.

Write $b(u)=1/(1-e^{-u})$. Direct multiplication confirms the identity

$$
b(u)\,b(v)=b(u+v)\,[\,b(u)+b(v)-1\,].
$$

With $v=x-u$ it removes the factor $1-e^{-x}$:

$$
(1-e^{-x})F_2(x)=\int_{-\infty}^{\infty}u(x-u)\,[\,b(u)+b(x-u)-1\,]\,du .
$$

Take $x>0$ and split $b(u)$ into a step, equal to 1 for $u>0$ and 0 for $u<0$, and a thermal part $\operatorname{sgn}(u)/(e^{|u|}-1)$.

1. The steps, together with the $-1$, leave 1 between $0$ and $x$ and zero elsewhere. They contribute $\int_0^x u(x-u)\,du=x^3/6$.
2. The thermal part of $b(u)$ contributes $2x\int_0^\infty z/(e^z-1)\,dz=\pi^2x/3$, because the term in $u^2$ is odd and cancels.
3. The thermal part of $b(x-u)$ contributes the same amount, as the substitution $u\to x-u$ shows.

The sum is

$$
(1-e^{-x})F_2(x)=\frac{x\,(x^2+4\pi^2)}{6}.
$$

Multiplying by $(k_BT)^3$ turns this into $eV[(eV)^2+(2\pi k_BT)^2]/6$. The golden-rule prefactor is $\hbar(1/E_1+1/E_2)^2/(2\pi e^3R_1R_2)$, and the product is the law stated at the start.

## 5. The general chain

For $N$ junctions the amplitude is a product of $N$ tunnel amplitudes and a sum $S_N$ over all orders of the transfers. Each order contributes the product of the inverse costs of its $N-1$ virtual states. For one island, $S_2=1/E_1+1/E_2$. With $F_N$ the convolution of $N$ functions $p$,

$$
I_N=\frac{2\pi e}{\hbar}\left(\prod_{j=1}^{N}\frac{\hbar}{2\pi e^2R_j}\right)S_N^2\,(k_BT)^{2N-1}(1-e^{-x})F_N(x).
$$

**Zero temperature.** The continuum limit of the count $g_N$ replaces the last three factors by $(eV)^{2N-1}/(2N-1)!$. Hence $I_N\propto V^{2N-1}$.

**Small bias.** As $x\to0$, $(1-e^{-x})F_N(x)\to xF_N(0)$, and $F_N(0)$ is a positive number. One power of $k_BT$ cancels against $x=eV/k_BT$, so the linear conductance is proportional to $T^{2N-2}$. For three junctions,

$$
F_3(0)=\int_{-\infty}^{\infty}\frac{u^2(u^2+4\pi^2)}{24\sinh^2(u/2)}\,du=\frac{8\pi^4}{15}.
$$

## 6. Numbers for one island

The model island is a copper block between two electrodes. Its assumed square face has a side of 30 nm, and the assumed oxide gaps are 1.5 nm and 2 nm. The oxide is taken as corundum with its $c$ axis along the current, with a static dielectric constant of 11.614 parallel to $c$ (compiled value, Stokey 2021). Edge fields are left out. The two plate capacitances add:

$$
C=\epsilon\epsilon_0A\left(\frac1{d_1}+\frac1{d_2}\right),\qquad E_C=\frac{e^2}{2C}.
$$

This gives $E_C=$ 0.742 meV. With $n$ extra electrons and an offset charge $\nu$ in units of the electron charge, the island energy is $E_C(n-\nu)^2$. The costs of $n=+1$ and $n=-1$ relative to $n=0$ are

$$
E_1=(1-2\nu)E_C,\qquad E_2=(1+2\nu)E_C .
$$

For an assumed $\nu=$ 0.1 they are 0.594 meV and 0.890 meV. The junction resistances are assumed to be $R_1=$ 10⁶ Ω and $R_2=$ 3 × 10⁶ Ω.

The block has an assumed length of 40 nm along the current and an assumed density of 10 levels per eV and nm³ at the Fermi level, with spin left out. Its mean level spacing, the inverse of density times volume, is $\delta=$ 0.00278 meV. At 0.1 K this is less than a third of $k_BT$, and the levels are treated as continuous.

At 0.1 K the thermal term equals the bias term at $V=2\pi k_BT/e=$ 0.0541 mV. The local exponent follows by differentiation:

$$
\frac{d\ln I}{d\ln V}=1+\frac{2(eV)^2}{(eV)^2+(2\pi k_BT)^2}.
$$

| $V$ (mV) | $I$ (A) | local exponent |
|---|---|---|
| 0.02 | 1.91 × 10⁻¹⁷ | 1.24 |
| 0.05 | 7.78 × 10⁻¹⁷ | 1.92 |
| 0.1 | 3.70 × 10⁻¹⁶ | 2.55 |

The exponent runs from 1 at small bias to 3 at large bias within the premises. A fitted exponent between these limits therefore does not by itself require a different number of junctions. At the largest bias in the table, $eV$ is below one fifth of $E_1$.

**Comparison with the level model.** Take evenly spaced levels with this $\delta$ in source, island and drain, and the largest bias in the table, so $m=$ 36. There are 7770 final states. At $T=0$ the level model gives 2.86 × 10⁻¹⁶ A and the continuous law gives 2.86 × 10⁻¹⁶ A; their ratio is 0.9992. The tunnel amplitude that belongs to $R_1$ is $t_1=$ 7.10 × 10⁻⁵ meV, less than a thousandth of $E_1$.

## 7. Adding a second island

Three junctions enclose two islands. Let the islands be electrostatically independent, with the same cost $E$ for one extra or one missing electron. A virtual state costs $E$ if one island is charged and $2E$ if both are. Number the transfers 1, 2, 3 from source to drain:

| First transfer | Cost after it | Costs after the second transfer | Contribution to $S_3$ |
|---|---|---|---|
| 1 | $E$ | $E$ or $2E$ | $3/(2E^2)$ |
| 2 | $2E$ | $E$ or $E$ | $1/E^2$ |
| 3 | $E$ | $2E$ or $E$ | $3/(2E^2)$ |

Thus $S_3=4/E^2$, while one island with $E_1=E_2=E$ has $S_2=2/E$. If $R_1$ and $R_2$ stay the same, the currents at $T=0$ have the ratio

$$
\frac{I_3}{I_2}=\frac{\hbar}{2\pi e^2R_3}\,\frac{(eV)^2}{5E^2}.
$$

For an assumed $E=$ 0.75 meV, an assumed $R_3=$ 2 × 10⁶ Ω and $V=$ 0.1 mV, the ratio is 1.16 × 10⁻⁶. The extra factor $V^2$ raises the exponent from 3 to 5.

## 8. Worked problem: reading a current–voltage curve

**Problem.** The island of Section 6 has unknown junction resistances and an unknown electron temperature. Made-up readings give $I/V=$ 1.5 × 10⁻¹² Ω⁻¹ at 0.04 mV and 3.0 × 10⁻¹² Ω⁻¹ at 0.08 mV. Find the temperature and $\sqrt{R_1R_2}$.

**Solution.** For $N=2$ a plot of $I/V$ against $V^2$ is a straight line:

$$
\frac IV=a\left[V^2+\left(\frac{2\pi k_BT}{e}\right)^2\right],\qquad
a=\frac{\hbar}{12\pi R_1R_2}\left(\frac1{E_1}+\frac1{E_2}\right)^2 .
$$

1. The slope is $a=(G_2-G_1)/(V_2^2-V_1^2)$, where $G=I/V$.
2. The intercept is $G_0=G_1-aV_1^2$.
3. The ratio $G_0/a$ contains neither the resistances nor the charging energies. It gives $T=e\sqrt{G_0/a}/(2\pi k_B)=$ 0.104 K.
4. With $E_1$ and $E_2$ from Section 6, the slope gives $\sqrt{R_1R_2}=$ 1.66 × 10⁶ Ω.

The intercept-to-slope ratio thus measures temperature, while the slope measures the product of the two junction resistances once the charging costs are known.